# Self-trapping of a carrier in an oxide: criterion and barrier

## Statement and conventions

A network of Si–O tetrahedra can trap an electron without a missing or foreign atom: the electron lowers its energy by opening an O–Si–O angle, and the opened angle holds the electron. Two questions decide the outcome. Is the trapped state lower than the free one, and what barrier lies between them?

The following conventions hold throughout.

- The energy zero is a free carrier at the bottom of its band in the undistorted network.
- $B$ is half the bandwidth, so the full width is $2B$.
- $E_r$ is the one-site relaxation energy: the energy gained when the network relaxes around a carrier held on one site.
- A trapped state is called stable if its energy is below zero.
- The network moves slowly, so its kinetic energy is left out (adiabatic limit).

For a carrier of radius $r$ the continuum energy is

$$E(r)=\frac{T}{r^2}-\frac{D}{r^3}-\frac{P}{r},$$

where $T$ measures confinement, $D$ short-range coupling and $P$ polar coupling. The result to be derived has two parts.

1. For $P=0$ the free and the small, self-trapped state are separated by a barrier
$$E^*=\frac{4T^3}{27D^2}\quad\text{at}\quad r^*=\frac{3D}{2T}.$$
2. The self-trapped state is stable when $E_r$ exceeds a localisation cost of about $B$.

Route 1 fixes the carrier and lets the network relax around it. Route 2 fixes the distortion and solves for the carrier inside it.

## Route 1: fix the carrier, relax the network

### Step 1: remove the network coordinates

Let $\psi(\mathbf x)$ be the normalised envelope function of the carrier, $n=|\psi|^2$ its density and $m$ its effective mass. A local distortion shifts the band edge by $\Phi(\mathbf x)$. For a harmonic network the distortion costs an energy quadratic in $\Phi$, with a coupling constant $\lambda$ of dimension energy times volume:

$$W[\psi,\Phi]=\frac{\hbar^2}{2m}\int|\nabla\psi|^2\,d^3x+\int\Phi n\,d^3x+\frac{1}{2\lambda}\int\Phi^2\,d^3x .$$

Completing the square in the last two terms gives

$$\int\Phi n\,d^3x+\frac{1}{2\lambda}\int\Phi^2\,d^3x=\frac{1}{2\lambda}\int(\Phi+\lambda n)^2\,d^3x-\frac{\lambda}{2}\int n^2\,d^3x .$$

The minimum lies at $\Phi=-\lambda n$. The carrier digs a well proportional to its own density, and the net gain is $\frac{\lambda}{2}\int n^2\,d^3x$.

A polar network adds a long-range gain. In a linear dielectric the field energy of a charge cloud is inversely proportional to the permittivity. When the ions respond, the relative permittivity rises from $\epsilon_\infty$ to $\epsilon_s$, and the energy changes by

$$-\frac{C}{2}\iint\frac{n(\mathbf x)\,n(\mathbf x')}{|\mathbf x-\mathbf x'|}\,d^3x\,d^3x',\qquad C=\frac{q^2}{4\pi\epsilon_0}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right).$$

### Step 2: scale the carrier

Keep the shape of the carrier and change its size:

$$\psi_r(\mathbf x)=r^{-3/2}\varphi(\mathbf x/r),\qquad \int|\varphi|^2d^3y=1 .$$

Each gradient brings a factor $1/r$, so the confinement energy varies as $1/r^2$. The density varies as $1/r^3$, and $\int n^2\,d^3x$ varies as $r^{-6}r^3=r^{-3}$. The double integral varies as $1/r$. This gives $E(r)$ with

$$T=\frac{\hbar^2}{2m}\int|\nabla\varphi|^2d^3y,\quad D=\frac\lambda2\int|\varphi|^4d^3y,\quad P=\frac C2\iint\frac{|\varphi(\mathbf y)|^2|\varphi(\mathbf y')|^2}{|\mathbf y-\mathbf y'|}\,d^3y\,d^3y'.$$

For the profile $\varphi=e^{-|\mathbf y|}/\sqrt\pi$ the integrals are elementary:

$$T=\frac{\hbar^2}{2m},\qquad D=\frac{\lambda}{16\pi},\qquad P=\frac{5C}{16}.$$

### Step 3: find the barrier

The slope of the energy is

$$\frac{dE}{dr}=\frac{Pr^2-2Tr+3D}{r^4}.$$

For $P=0$ it vanishes at $r^*=3D/(2T)$. The second derivative there is $-3D/r^{*5}$, which is negative, so the point is a maximum. Its height is

$$E^*=T\,\frac{4T^2}{9D^2}-D\,\frac{8T^3}{27D^3}=\frac{4T^3}{27D^2}=\frac{T}{3r^{*2}} .$$

A shrinking carrier therefore climbs from zero to $E^*$, then descends, and crosses zero at $r=D/T=\frac23r^*$.

For $P>0$ the slope has the zeros

$$r_\pm=\frac{T\pm\sqrt{T^2-3PD}}{P}.$$

If $3PD<T^2$, the smaller root is a maximum and the larger one a minimum, which is a large polaron. If $3PD>T^2$, the slope is positive at every $r$. The energy then falls all the way as the carrier shrinks, and there is no barrier.

### Step 4: show that no path avoids the barrier

Could the carrier change its shape and slip past? Take $P=0$ and write $K$ for the confinement energy and $S=\frac\lambda2\int n^2\,d^3x$ for the gain, so that the relaxed energy is $K-S$. The Gagliardo–Nirenberg inequality in three dimensions states that $S^2\le cK^3$ with a constant $c$ that does not depend on the shape.

- Near the free state $K\to0$, and the inequality gives $S/K\to0$.
- In a state of negative energy $S>K$.

A continuous path between the two must pass through $S=\frac23K$. There the energy is $K/3$, which equals $\frac{4}{27}\frac{K^3}{S^2}$. Since $K=T/r^2$ and $S=D/r^3$, the ratio $K^3/S^2$ equals $T^3/D^2$ for the shape at that moment. The energy at the crossing is thus $4T^3/(27D^2)$, and the inequality keeps it at or above $4/(27c)$.

The lowest barrier is the smallest value of $4T^3/(27D^2)$ over all shapes. Any one trial shape gives an upper estimate of it.

### Step 5: stop the collapse at one site

For $P=0$ the continuum energy falls without limit as $r\to0$. In a one-band lattice the shrinking stops when the carrier sits on a single site. Take a simple cubic lattice of spacing $a$ with hopping energy $t$ and site energy zero. Its band is

$$\varepsilon(\mathbf k)=-2t(\cos k_xa+\cos k_ya+\cos k_za),$$

which runs from $-6t$ to $+6t$, so $B=6t$. A carrier on one site has the mean energy zero, which is $B$ above the band bottom. This is the localisation cost.

Let $q$ be the distortion of the site. It lowers the site energy by $Fq$ and costs $\frac12\kappa q^2$. The sum $\frac12\kappa q^2-Fq$ is lowest at $q=F/\kappa$, where it equals $-E_r$ with

$$E_r=\frac{F^2}{2\kappa}.$$

The one-site state has the energy $B-E_r$. It is stable when $E_r>B$, that is, when the relaxation energy exceeds half the bandwidth. This completes Route 1.

## Route 2: fix the distortion, solve for the carrier

### Step 1: a family of wells

Take short-range coupling alone. Prescribe the band-edge shift $\Phi(\mathbf x)$ and let the carrier occupy the lowest level in it. The adiabatic energy is

$$A[\Phi]=\frac1{2\lambda}\int\Phi^2d^3x+\varepsilon_0[\Phi].$$

Start from a well $\Phi_1$ with distortion energy $U$ and a bound level at $-e$. Make the well narrower and deeper together:

$$\Phi_b(\mathbf x)=b^2\,\Phi_1(b\mathbf x).$$

If $\psi_1(\mathbf x)$ solves the Schrödinger equation for $\Phi_1$, then $b^{3/2}\psi_1(b\mathbf x)$ solves it for $\Phi_b$, because the kinetic and the potential term both gain the factor $b^2$. The level moves to $-b^2e$. The distortion energy becomes $b^4b^{-3}U=bU$. Hence

$$A(b)=Ub-eb^2 .$$

The network pays in the first power of $b$ and the carrier gains in the second. A shallow, wide well costs more than it returns, and a deep, narrow one returns more than it costs. The maximum lies at $b=U/(2e)$ and has the height

$$A_{\max}=\frac{U^2}{4e}.$$

### Step 2: the self-consistent well

The pass between the two states is a stationary point of $A[\Phi]$ with respect to every change of $\Phi$. By the Hellmann–Feynman theorem the level changes by $\int n\,\delta\Phi\,d^3x$, so stationarity requires $\Phi=-\lambda n$. Let $\Phi_1$ be such a well. Its energies are

$$U=\frac{\lambda}{2}\int n^2d^3x=S,\qquad -e=K-2S .$$

A point that is stationary against every change is also stationary against a change of $b$. The maximum of $A(b)$ therefore lies at $b=1$, which means $U=2e$. Inserting the two energies gives

$$S=2(2S-K)\quad\Longrightarrow\quad K=\tfrac32S .$$

The height is $U^2/(4e)=U/2=S/2$. Now let $r$ be the radius of the carrier in this well, and define $T=Kr^2$ and $D=Sr^3$. Then

$$\frac{2T}{r^2}=\frac{3D}{r^3}\;\Longrightarrow\; r=\frac{3D}{2T},\qquad \frac S2=\frac{D}{2r^3}=\frac{4T^3}{27D^2}.$$

Radius and height agree with Route 1. The curve $E(r)$ was not used.

### Step 3: a numerical cross-check

The two routes can be compared numerically, with a trial carrier in Route 1 and a trial well in Route 2. Route 1 with the exponential carrier gives

$E^*=$ 46.8 $\hbar^6/(m^3\lambda^2)$.

For Route 2 take an exponential well of range $\ell$,

$$\Phi_1=-\frac{\pi^2\hbar^2}{2m\ell^2}\,e^{-2|\mathbf x|/\ell}.$$

Its lowest state is $\psi_1\propto e^{\rho/2}\sin(\pi e^{-\rho})/\rho$ with $\rho=|\mathbf x|/\ell$. This function has no node and vanishes at infinity. The energies are

$$e=\frac{\hbar^2}{8m\ell^2},\qquad U=\frac{\pi^5\hbar^4}{64\,m^2\lambda\,\ell}.$$

The range $\ell$ drops out of $U^2/(4e)$, and the height is

$A_{\max}=$ 45.7 $\hbar^6/(m^3\lambda^2)$.

Both values are upper estimates of the lowest barrier, and they differ by less than 3 percent. The well gives the lower and therefore the better one.

### Step 4: a one-site distortion in a band

For the criterion, distort a single site and let the carrier spread as it likes. Lower the site energy by $V=Fq$. The distortion energy is $\frac12\kappa q^2=V^2/(4E_r)$. Let the density of states at the site be the semi-ellipse

$$\rho(\varepsilon)=\frac{2}{\pi B^2}\sqrt{B^2-\varepsilon^2},$$

centred at zero. A bound level at $-x$, with $x>B$, must satisfy

$$\frac1V=\int_{-B}^{B}\frac{\rho(\varepsilon)}{x+\varepsilon}\,d\varepsilon=\frac{2}{B^2}\left(x-\sqrt{x^2-B^2}\right).$$

Isolating the root and squaring gives

$$x=V+\frac{B^2}{4V},\qquad V>\frac B2 .$$

A weaker distortion binds nothing. Measured from the band bottom, the adiabatic energy is

$$f(V)=\begin{cases}\dfrac{V^2}{4E_r}, & V\le B/2,\\ \dfrac{V^2}{4E_r}-\dfrac{(V-B/2)^2}{V}, & V>B/2.\end{cases}$$

A barrier appears here too: on the way to a bound state the site must pass $V=B/2$, where the energy is $B^2/(16E_r)$.

The trapped state is stable if $f<0$ for some $V$, which requires

$$E_r>\frac{V^3}{4(V-B/2)^2}.$$

The right-hand side is smallest at $V=\frac32B$, where it equals $\frac{27}{32}B$. The criterion is therefore

$$E_r>\tfrac{27}{32}B .$$

Route 1 gave the factor 1 because it forced the carrier onto one site. Here the carrier keeps part of its bandwidth energy by leaking to its neighbours, and the required relaxation energy drops. Both factors are what "about half the bandwidth" stands for. This completes Route 2.

## What each route assumes

**Both routes** assume one carrier in one band, a slow and harmonic network, and a coupling linear in the distortion. Their continuum parts assume an isotropic effective mass and a carrier that extends over more than one site.

**Route 1** assumes in addition:

- a carrier shape that stays fixed while the size changes, for the curve $E(r)$; Step 4 lifts this assumption for the barrier at $P=0$;
- a linear dielectric response, for the term in $P$;
- a carrier confined to one site of a simple cubic lattice, for the criterion.

**Route 2** assumes in addition:

- no polar coupling;
- the existence of a self-consistent well with a non-degenerate bound level, for the barrier;
- a distortion confined to one site and a semi-elliptic density of states, for the criterion.

## Application 1: the continuum barrier in numbers

To use the barrier formula, express $T$ and $D$ by lattice quantities. Near its bottom the cubic band rises as $ta^2k^2$, which must equal $\hbar^2k^2/(2m)$. With $B=6t$ this gives $\hbar^2/m=Ba^2/3$. A site with occupation $n_i=a^3n$ relaxes by $E_rn_i^2$, and the sum over sites gives $\lambda=2E_ra^3$. For the exponential carrier

$$T=\frac{Ba^2}{6},\qquad D=\frac{E_ra^3}{8\pi},\qquad r^*=\frac{9}{8\pi}\frac{E_r}{B}\,a .$$

The continuum premise $r^*>a$ sets a ceiling on the barrier. Since $E^*=T/(3r^{*2})$, it follows that $E^*<B/18$. A larger value from this formula signals that the carrier at the barrier is smaller than a site spacing.

Take a model network with a narrow band. Its parameters are assumed: $B=$ 0.5 eV, $E_r=$ 2 eV and $a=$ 0.3 nm. Then:

| Quantity | Value |
|---|---|
| Radius at the barrier | 0.430 nm |
| Barrier, exponential carrier (Route 1) | 13.5 meV |
| Barrier, exponential well (Route 2) | 13.2 meV |
| Energy of the one-site state | −1.50 eV |

The radius exceeds $a$, so the premise holds.

Now add polar coupling with assumed relative permittivities $\epsilon_\infty=$ 2 and $\epsilon_s=$ 4. The ratio $3PD/T^2$ becomes 12.9. It exceeds 1, so in this model the polar term removes the barrier. The ratio should be checked before a barrier from the short-range formula is used.

## Application 2: a wide O–Si–O angle

A glassy network has sites whose angle is wide before any electron arrives. Let $\theta$ be the excess of the O–Si–O angle over the regular tetrahedral value, 109.5°, and let $\theta_0$ be its frozen-in value at the site. In the model, the site level is lowered by $F\theta$, and the elastic energy is $\frac12\kappa(\theta-\theta_0)^2$. The frozen-in angle gives the electron a head start $w=F\theta_0$.

**One-site estimate (Route 1).** The electron on the site has the energy $B-w-E_r$. The trap is stable when

$$w+E_r>B\quad\Longleftrightarrow\quad\theta_0>\frac{B-E_r}{F}.$$

**Spread-out electron (Route 2).** With $V=F\theta$ the elastic energy is $(V-w)^2/(4E_r)$, so for $V>B/2$

$$f(V)=\frac{(V-w)^2}{4E_r}-\frac{(V-B/2)^2}{V}.$$

For $w<B/2$ the frozen-in angle alone binds nothing, and the state before capture has the energy zero. The trap is stable if $w$ exceeds the minimum over $V$ of

$$V-2\sqrt{\frac{E_r}{V}}\left(V-\frac B2\right).$$

Assume for a model oxide $B=$ 2 eV, $F=$ 0.05 eV per degree and $\kappa=$ 0.00125 eV per square degree. The relaxation energy is then $E_r=$ 1.00 eV. This is below $\frac{27}{32}B$, so neither criterion predicts trapping at a regular site. The threshold angles for a wide site are:

| Treatment | Smallest O–Si–O angle that traps |
|---|---|
| Electron confined to the site | 129.5° |
| Electron free to spread | 121.1° |

Consider a site with an assumed excess of 15°, an angle of 124.5°. It lies between the two thresholds. The confined estimate puts the trapped state 0.250 eV above the free one. The treatment with a spreading electron finds it bound, and the stationary points of $f$ follow from

$$\frac{V-w}{2E_r}=1-\frac{B^2}{4V^2}.$$

The smaller root is the top of the barrier and the larger one the trap:

- barrier to capture: 21.5 meV, reached at an angle of 131.5°;
- depth of the trap below the band bottom: 0.136 eV, at an angle of 157.5°.

In this model a frozen-in wide angle turns a network that does not self-trap into one that does at selected sites. The electron reaches such a site over a barrier, opens the angle further and is then held below the band.